Quantum capacitance behind a 1 nm equivalent-oxide gate

**Question**

I am working on a thin oxide-semiconductor channel under a gate insulator of 1 nm equivalent oxide thickness. The parallel-plate formula gives me about 3.45 μF/cm². An exercise says that the "quantum capacitance" of the electrons lowers this by about 13 percent, for one spin-degenerate two-dimensional subband of mass 0.34 m₀ at zero temperature.

I can't see where a second capacitor comes from, since there is no second insulator. Why does it add in series and not in parallel? The exercise gives no electron density, so how can there be a definite answer? And would a real film lose 13 percent?

**Answer**

The second capacitor stands for the energy needed to fill the band. Part of the gate voltage makes the electric field in the insulator, and another part raises the Fermi level. Both parts belong to the same added charge, which is why the terms add in series.

**The model**

The gate is an ideal metal, and the electrons form a sheet of zero thickness. Their single subband is parabolic and isotropic, and its bottom moves rigidly with the local electrostatic potential. Exchange, correlation and disorder are left out. The equivalent oxide thickness t = 1 nm refers to a relative permittivity of 3.9 and is taken to include any correction from the gate metal. I write n for electrons per area, e > 0 for the elementary charge, and C = e dn/dV for the differential capacitance per area.

**Filling the subband**

In a periodic box of area A, each allowed wavevector occupies an area (2π)²/A in k-space. The filled disc has area πk_F², and each wavevector holds two spins, so

n = 2 · πk_F²/(2π)² = k_F²/(2π).

Hence k_F² = 2πn, and the Fermi energy above the subband bottom is

E_F = ħ²k_F²/(2m) = πħ²n/m.

This is linear in n. The density of states is therefore a constant:

D = dn/dE_F = m/(πħ²), E_F = n/D.

That answers your question about the missing density: at zero temperature D does not depend on n while one subband is filled.

**Why the terms add in series**

Let V be the gate voltage measured from the point where filling begins, which absorbs the work-function difference. Moving n electrons per area from gate to sheet changes the energy in three ways.

The band energy is the sum of the successive Fermi energies:

∫₀ⁿ (n′/D) dn′ = n²/(2D).

The field in the insulator stores (en)²/(2C_ox), where C_ox = 3.9 ε₀/t. The voltage source supplies eV per electron, which enters with a minus sign. The total is

W(n) = n²/(2D) + e²n²/(2C_ox) − eVn.

At equilibrium dW/dn = 0:

eV = n/D + e²n/C_ox.

The second derivative, 1/D + e²/C_ox, is positive, so this is a minimum. Differentiate with respect to n and divide by e²:

(1/e) dV/dn = 1/(e²D) + 1/C_ox.

The left side is 1/C, because C = e dn/dV. Thus

1/C = 1/C_ox + 1/C_q, C_q = e²D = e²m/(πħ²).

A parallel connection would need two stores of charge at one common voltage. Here there is one charge, and the two voltages add.

**The fractional loss**

Solving for C gives C = C_ox C_q/(C_ox + C_q). The loss relative to the insulator alone is

r = 1 − C/C_ox = 1 − C_q/(C_ox + C_q) = C_ox/(C_ox + C_q).

It helps to express C_q as an extra oxide thickness t_q, defined by C_q = 3.9 ε₀/t_q:

t_q = 3.9 ε₀πħ²/(me²).

The Bohr radius is a₀ = 4πε₀ħ²/(m₀e²), so ε₀πħ²/e² = m₀a₀/4, and

t_q = 3.9 a₀/(4m/m₀), r = t_q/(t + t_q).

**Numbers**

For m = 0.34 m₀, D = 1.420 × 10¹⁴ eV⁻¹ cm⁻². Then

C_ox = 3.453 μF/cm²,
C_q = 22.76 μF/cm²,
r = 3.453/(3.453 + 22.76) = 0.132.

The combined capacitance is 3.00 μF/cm², a reduction of 13.2 percent. The thickness form gives the same result:

t_q = 3.9 × 0.05292 nm/(4 × 0.34) = 0.152 nm,
r = 0.152/1.152 = 0.132.

You can also read this as a division of voltage. At n = 10¹³ cm⁻², the insulator takes 0.464 V and band filling takes 0.070 V. The filling share is 0.070/0.534, again 13 percent.

An independent test avoids both D and the series rule. List the plane-wave states of a square box of side 1000 nm, fill them from the bottom, and minimise the total energy at V = 0.3 V and at 0.7 V. The change in electron number gives a reduction of 13.17 percent, against 13.18 percent from the formula.

**Limits**

For a thick insulator, t ≫ t_q, the loss tends to t_q/t. At t = 100 nm it is only about 0.15 percent. In the opposite limit, t → 0, C tends to C_q: in this model, thinning the insulator cannot raise the capacitance above 22.8 μF/cm². A larger mass raises C_q and reduces the loss.

If a second subband of the same mass also fills, with a fixed spacing from the first, D doubles. The loss becomes 3.453/(3.453 + 2 × 22.76), or about 7 percent.

Temperature brings the density back in. Integrating the Fermi function over a constant D, with μ measured from the subband bottom, gives

n = D kT ln(1 + e^(μ/kT)),
dn/dμ = D/(1 + e^(−μ/kT)).

The first line gives e^(μ/kT) = e^(n/DkT) − 1. Substituting this in the second gives

dn/dμ = D[1 − e^(−n/(DkT))].

At 300 K and 10¹³ cm⁻² the bracket is 0.934, which raises r to 14.0 percent. At low density the bracket tends to n/(DkT), so C_q vanishes with n and the loss becomes large.

**A film has thickness**

Your last question needs a film with a definite width. Take L = 3 nm and relative permittivity 12, with ε_s the corresponding absolute permittivity. Put the gate side at z = 0, let the field vanish at z = L, and use hard walls at both faces.

Let g(z) be the normalised electron density and G(z) = ∫_z^L g dz′ the fraction lying beyond z. By Gauss's law the field at z comes from that fraction, so the electron's potential energy U obeys

dU/dz = (e²n/ε_s) G(z), U(0) = 0.

If the density profile is frozen, the subband energy rises by the average of U. Since g = −dG/dz, integration by parts gives

⟨U⟩ = −[GU]₀^L + ∫₀^L G (dU/dz) dz = (e²n/ε_s) ∫₀^L G² dz.

The boundary term vanishes because U(0) = 0 and G(L) = 0. For the lowest state of the empty well, g = (2/L) sin²(πz/L). With u = z/L,

G = 1 − u + sin(2πu)/(2π).

The square has three terms, whose integrals over u from 0 to 1 are

∫(1 − u)² du = 1/3,
(1/π)∫(1 − u) sin(2πu) du = 1/(2π²),
(1/(4π²))∫sin²(2πu) du = 1/(8π²).

Their sum is 1/3 + 5/(8π²) = 0.397. The subband energy now adds a term proportional to n to eV, so 1/C gains

1/C_film = 0.397 L/ε_s,

which corresponds to C_film = 8.93 μF/cm².

At 10¹³ cm⁻² the field also reshapes the electron density. A self-consistent Schrödinger–Poisson solution, with exchange still omitted, gives C_film = 10.35 μF/cm². In units of cm²/μF,

1/C = 1/3.453 + 1/22.76 + 1/10.35
= 0.2896 + 0.0439 + 0.0966 = 0.430.

So C = 2.32 μF/cm², and the total loss at zero temperature is 33 percent. The density of states supplies 10 percent of the total 1/C, and the film term supplies more than twice as much. The 13 percent is the loss with the film term absent, and it does not add to the film's loss. The film term alone would give 0.0966/(0.2896 + 0.0966) = 25 percent, so the density of states adds about 8 points to reach 33.

Two limits test the self-consistent calculation. At 10¹¹ cm⁻² its film term is 0.998 of the frozen-profile value. For a film only 0.02 nm thick, a purely mathematical limit, the loss is 13.4 percent, close to the sheet result; the small excess is the film term that remains.

**Other corrections to the sheet result**

Each estimate below changes one thing and holds the density at 10¹³ cm⁻². They should not simply be added.

*Exchange.* Electrons of equal spin avoid one another, which lowers the cost of adding charge. For a sheet, the exchange energy at the Fermi circle is

μ_x = −[e²/(2ε_s)] ∫ d²k/[(2π)² |k − k_F|],

where **k**_F is a point on the circle and the integral covers the filled disc. Put the origin at that point. The disc then extends to a distance 2k_F cos θ in direction θ, and the area element q dq dθ cancels the 1/q:

∫ d²q/q = ∫ from −π/2 to π/2 of 2k_F cos θ dθ = 4k_F.

Therefore μ_x = −e²k_F/(2π²ε_s). With k_F = √(2πn),

dμ_x/dn = −[e²/(4πε_s)] √(2/(πn)).

This is −0.303 eV nm², to be added to 1/D = 0.704 eV nm². The loss falls to 8.0 percent. Spreading the electrons over the 3 nm profile weakens exchange to −0.164 eV nm² and gives 10.4 percent. Correlation and image charges are still missing, and the surroundings matter. With the metal gate and the insulator on one side of the sheet and permittivity 12 on the other, the 8.0 percent becomes about 9.3 percent for a 5.1 nm layer of permittivity 20 and about 5.6 percent for 1 nm of silicon dioxide. For the sheet in a uniform permittivity of 12, without the gate's screening, the exchange term grows as n^(−1/2). At zero temperature it outweighs 1/D below about 1.9 × 10¹² cm⁻², and in that approximation C then exceeds C_ox. With the gate present the term grows more slowly, and the crossing moves to about 0.9 × 10¹² cm⁻² for the 5.1 nm layer and about 2.9 × 10¹² cm⁻² for 1 nm of silicon dioxide.

*Disorder.* A mobility of 15 cm²/Vs corresponds to a Drude scattering time τ = 2.9 fs. Suppose this smears the band edge by a Gaussian of rms width ħ/(2τ) = 0.11 eV, which exceeds E_F. The density of states at the Fermi level then drops to 0.65 D, and r rises to 19 percent. This indicates size only: k_F times the mean free path is 0.62, so plane waves are a poor starting point, and the Gaussian width is an assumption. The estimate also assumes short-range disorder. If the band edge varied only over distances much larger than the insulator thickness, each patch would have its own insulator in series, and at this density r would stay near 13 percent.

*Nonparabolicity.* Let E(1 + αE) = γ, where γ is the parabolic energy including confinement. Then dγ/dE = 1 + 2αE = √(1 + 4αγ), and this factor multiplies D. The two-band estimate α = (1 − m/m₀)²/E_gap, with a gap of 3.1 eV, gives a factor of 1.05 and r = 12.6 percent. This α of 0.14 eV⁻¹ is only a rough estimate; α = 0.5 eV⁻¹ would give a factor of 1.18 and r = 11.4 percent.

**Beside a real device**

The film parameters are rough values for amorphous indium gallium zinc oxide. The 1 nm equivalent thickness is aggressive: many display transistors use insulators of order 100 nm, for which the quantum term hardly matters well above threshold. At 300 K it costs 0.6 percent at 10¹² cm⁻², rising to about 5 percent at 10¹¹ cm⁻². At 10¹³ cm⁻² the zero-thickness assumption is the one that moves the number most, from 13 to 33 percent at zero temperature, and the full film at 300 K also gives 33 percent. This ranking depends on density. At 10¹² cm⁻², temperature alone takes the sheet to 39 percent at 300 K, thickness alone gives 35 percent at zero temperature, and the full film at 300 K loses 50 percent. The 33 percent also depends on the film model. Replacing the hard wall on the gate side by a barrier of 2.0 eV with mass 0.2 m₀ lowers it to about 30 percent. Varying L from 2 to 5 nm, or the permittivity from 10 to 16, moves it between about 28 and 35 percent. A second subband is not the main concern in this example, since the calculated spacing is 0.36 eV with hard walls (about 0.3 eV with 2 eV barriers) while E_F is 0.07 eV. Localised tail states and interface traps are not included, and they can alter a measured capacitance.

The insulator material matters too. A layer of relative permittivity 20, a rough value for hafnium dioxide, is 5.1 nm thick at this equivalent thickness and carries 0.9 MV/cm, below its rough breakdown field of a few MV/cm. I estimated direct tunnelling from

J = e n ν exp(−2∫κ dx), ν = E₁/(πħ).

Here κ is the decay constant in the sloping barrier, E₁ = 0.123 eV is the empty-well confinement energy, and ν is the rate at which an electron returns to the barrier. For a barrier of 2.0 eV and a tunnelling mass of 0.2 m₀, J is of order 10⁻⁶ A/cm². For 1 nm of silicon dioxide, with 3.2 eV and 0.4 m₀, it is of order 10³ A/cm².

At 1 MHz, the mean leakage conductance J/V, with V the insulator voltage, is about 3 × 10⁻⁷ of ωC for the first layer and about 150 times ωC for the second. The barriers and masses are rough and enter an exponential, so only the large contrast is meaningful. Defect-assisted leakage is not included. On this estimate, a capacitance measurement at 1 MHz would be swamped by leakage through the silicon dioxide, but not by direct tunnelling through the thicker layer.

So use 13 percent for the density-of-states effect in the ideal sheet at zero temperature, or at densities well above D kT (about 4 × 10¹² cm⁻² at 300 K). For the capacitance of an actual film, include at least its thickness and, at lower densities, the temperature factor. The numerical output below lists the values of the main calculation.

Computed values

```
mass 0.34 m0; EOT 1.0 nm; oxide permittivity 3.9
film: L 3.0 nm, permittivity 12.0, gap 3.1 eV
density 1.00e+13 cm^-2; mobility 15.0 cm2/Vs
temperature of use 300.0 K; kT 0.02585 eV
density of states D 1.4203e+14 1/(eV cm2)
D from counted box states 1.4208e+14 1/(eV cm2)
Fermi energy 0.0704 eV
Cox 3.4531 uF/cm2
Cq 22.756 uF/cm2
C of sheet and oxide 2.9982 uF/cm2
Bohr radius 0.052918 nm; t_q 0.1517 nm
REDUCTION r 13.18 percent
r from box-state energy minimum 13.17 percent
r from 0.02 nm self-consistent film 13.37 percent
film shape factor 0.3967
frozen film capacitance 8.929 uF/cm2
low-density numerical/frozen ratio 0.9984
relaxed film capacitance 10.352 uF/cm2
total C, 3 nm film, T=0 2.3248 uF/cm2
total reduction, film, T=0 32.67 percent
total reduction, film, 300 K 33.16 percent
DOS share of 1/C, film, T=0 10.22 percent
subband gap in film 0.3595 eV
300 K factor on Cq 0.9344
sheet r at 300 K 13.97 percent
1/D 0.7041 eV nm2
exchange dmu/dn: sheet -0.3028, film -0.1637 eV nm2
r with exchange: sheet 7.96, film form factor 10.43 percent
scattering time 2.900 fs; kF*mean free path 0.620
smearing width 0.1135 eV; factor on Cq 0.6497
r with smearing 18.93 percent
alpha 0.1405 1/eV; empty-well E1 0.1229 eV
nonparabolic factor 1.0529; r 12.60 percent
insulator voltage 0.4640 V
high-k: permittivity 20.0, thickness 5.128 nm
field: high-k 0.905, SiO2 4.640 MV/cm
high-k barrier 2.0 eV, tunnelling mass 0.2 m0
SiO2 barrier 3.2 eV, tunnelling mass 0.4 m0
attempt rate 5.943e+13 1/s
leakage: high-k 2.6e-06, SiO2 1.4e+03 A/cm2
(J/V)/(omega C) at 1 MHz: high-k 3.0e-07, SiO2 1.5e+02
```
